# Energy scaling of classical scattering from a repulsive inverse-power potential: test program

```python
"""
Result under test: for V(r) = C/r**s (C > 0, s > 0) the classical cross section
at fixed centre-of-mass angle theta is (C/Ec)**(2/s) * F_s(theta), so it varies
with the centre-of-mass energy Ec as Ec**(-2/s).
Symbols: b impact parameter, a = (C/Ec)**(1/s) collision length, r closest
approach or separation, M1 and M2 ion and target masses, E laboratory energy.
Working units: nm, eV, atomic mass unit u; velocity in sqrt(eV/u).
Example: As into Si, s = 2, with C taken from the ZBL universal potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---------- constants in working units ----------
EV = const.e
U_EV = const.atomic_mass * const.c**2 / EV
COULOMB = EV / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9  # nm
HBARC = const.hbar * const.c / EV * 1e9                  # eV nm

# ---------- example inputs ----------
Z1, Z2, M1, M2 = 33, 14, 75.0, 28.0
LAB = np.array([25e3, 50e3, 100e3])
ECM = LAB * M2 / (M1 + M2)
THETA = np.radians(60.0)

# ---------- ZBL universal potential ----------
WEIGHT = np.array([0.1818, 0.5099, 0.2802, 0.02817])
DECAY = np.array([3.2, 0.9423, 0.4029, 0.2016])
A_SCREEN = 0.8854 * BOHR / (Z1**0.23 + Z2**0.23)


def zbl(r):
    x = np.asarray(r, dtype=float) / A_SCREEN
    phi = np.exp(-np.multiply.outer(x, DECAY)) @ WEIGHT
    return Z1 * Z2 * COULOMB / r * phi


def zbl_exponent(r):
    terms = WEIGHT * np.exp(-DECAY * r / A_SCREEN)
    return 1 + r / A_SCREEN * (terms @ DECAY) / terms.sum()


r_touch = brentq(lambda r: zbl_exponent(r) - 2, 0.1 * A_SCREEN, 10 * A_SCREEN)
v_touch = float(zbl(r_touch))
C2 = v_touch * r_touch**2


def power(s):
    """Power potential passing through the point (r_touch, v_touch)."""
    strength = v_touch * r_touch**s
    return lambda r: strength / r**s


# ---------- deflection and cross section from their definitions ----------
nodes, weights = np.polynomial.legendre.leggauss(140)
Q, WQ = (nodes + 1) / 2, weights / 2


def turning(potential, energy, b):
    """Largest value of b/r reached on the orbit."""
    def radial(w):
        return 1 - w * w - float(potential(b / w)) / energy
    return brentq(radial, 1e-12, 1.0, xtol=1e-16, rtol=1e-15, maxiter=300)


def deflection(potential, energy, b):
    w0 = turning(potential, energy, b)
    w = w0 * (1 - Q**2)**2
    jacobian = 4 * w0 * Q * (1 - Q**2)
    radial = 1 - w**2 - potential(b / w) / energy
    return np.pi - 2 * np.sum(WQ * jacobian / np.sqrt(radial))


def impact(potential, energy, theta):
    def miss(log_b):
        return deflection(potential, energy, np.exp(log_b)) - theta
    return np.exp(brentq(miss, np.log(1e-4), np.log(10.0), xtol=1e-13))


def cross_section(potential, energy, theta, h=1e-3):
    """Ring area divided by the solid angle that it feeds, nm^2/sr."""
    b_out = impact(potential, energy, theta - h)
    b_in = impact(potential, energy, theta + h)
    solid = 2 * np.pi * (np.cos(theta - h) - np.cos(theta + h))
    return np.pi * (b_out**2 - b_in**2) / solid


# ---------- energy exponent for several potentials and angles ----------
exponents = {}
for s in (0.5, 1.0, 2.0, 3.0):
    pot = power(s)
    grid = np.geomspace(1e-3, 0.5, 30)
    angles = [deflection(pot, ECM[1], b) for b in grid]
    assert np.all(np.diff(angles) < 0)
    for degrees in (20, 60, 120):
        low = cross_section(pot, ECM[0], np.radians(degrees))
        high = cross_section(pot, ECM[2], np.radians(degrees))
        slope = np.log(high / low) / np.log(ECM[2] / ECM[0])
        assert abs(slope + 2 / s) < 1e-5, (s, degrees, slope)
        if degrees == 60:
            exponents[s] = slope

# ---------- closed forms for s = 1 and s = 2 ----------
C1 = v_touch * r_touch
rutherford = (C1 / (4 * ECM[1]))**2 / np.sin(THETA / 2)**4
assert abs(cross_section(power(1.0), ECM[1], THETA) / rutherford - 1) < 2e-5

F2 = (np.pi**2 * (np.pi - THETA)
      / (THETA**2 * (2 * np.pi - THETA)**2 * np.sin(THETA)))
a_len = np.sqrt(C2 / ECM)
b_num = np.array([impact(power(2.0), e, THETA) for e in ECM])
r_min = np.array([b / turning(power(2.0), e, b) for b, e in zip(b_num, ECM)])
sigma = np.array([cross_section(power(2.0), e, THETA) for e in ECM])
assert np.allclose(sigma, a_len**2 * F2, rtol=2e-5, atol=0)
assert np.allclose(np.pi * (1 - b_num / np.hypot(a_len, b_num)), THETA,
                   rtol=0, atol=1e-8)
assert np.allclose(r_min, np.hypot(a_len, b_num), rtol=1e-8, atol=0)


# ---------- Newton's equations for both particles, target at rest ----------
def collide(s, lab_energy, b, m_ion, m_target, start=3.0):
    strength = v_touch * r_touch**s
    mu = m_ion * m_target / (m_ion + m_target)
    v_inf = np.sqrt(2 * lab_energy / m_ion)
    v_start = np.sqrt(v_inf**2 - 2 * strength / start**s / mu)
    offset = b * v_inf / v_start
    x0 = -np.sqrt(start**2 - offset**2)

    def motion(_, y):
        d = y[0:2] - y[2:4]
        force = s * strength * d / np.hypot(d[0], d[1])**(s + 2)
        return np.concatenate((y[4:8], force / m_ion, -force / m_target))

    y0 = np.array([x0, offset, 0, 0, v_start, 0, 0, 0])
    run = solve_ivp(motion, (0, 2.2 * start / v_inf), y0, method="DOP853",
                    rtol=1e-11, atol=1e-12)
    assert run.success
    end = run.y[:, -1]
    relative = end[4:6] - end[6:8]
    recoil = 0.5 * m_target * np.sum(end[6:8]**2)
    return np.arctan2(relative[1], relative[0]), recoil


for s in (2.0, 3.0):
    b_low = impact(power(s), ECM[0], THETA)
    b_high = b_low * (LAB[2] / LAB[0])**(-1 / s)
    for lab_energy, b in ((LAB[0], b_low), (LAB[2], b_high)):
        angle, _ = collide(s, lab_energy, b, M1, M2)
        assert abs(angle - THETA) < 1e-5, (s, lab_energy, angle)

theta_traj, recoil_traj = collide(2.0, LAB[1], b_num[1], M1, M2)
light = 11.0
theta_light, _ = collide(2.0, ECM[1] * (light + M2) / M2, b_num[1], light, M2)
assert abs(theta_traj - THETA) < 1e-5
assert abs(theta_light - THETA) < 1e-5
recoil = 4 * M1 * M2 / (M1 + M2)**2 * LAB[1] * np.sin(THETA / 2)**2
assert abs(recoil_traj / recoil - 1) < 1e-3  # small potential left at the end

# ---------- screened potential: the exponent is no longer constant ----------
r_grid = np.geomspace(0.2 * r_touch, 5 * r_touch, 200)
assert np.all(C2 / r_grid**2 >= zbl(r_grid) * (1 - 1e-12))
sigma_zbl = np.array([cross_section(zbl, e, THETA) for e in ECM])
slope_zbl = np.diff(np.log(sigma_zbl)) / np.diff(np.log(ECM))
assert abs(slope_zbl[1] - slope_zbl[0]) > 0.03

# ---------- other neglected effects at the middle energy ----------
mu_u = M1 * M2 / (M1 + M2)
wavelength = HBARC / np.sqrt(2 * mu_u * U_EV * ECM[1])   # reduced, nm
wave_ratio = wavelength / (b_num[1] * THETA)
beta = np.sqrt(2 * LAB[1] / (M1 * U_EV))
stopping = (8 * np.pi * COULOMB * BOHR * Z1**(1 / 6) * Z1 * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * beta / const.alpha)
electronic = (0.045 * stopping / (np.pi * A_SCREEN**2)
              * np.exp(-0.3 * r_min[1] / A_SCREEN))
temperature = 300.0
thermal_speed = np.sqrt(const.k * temperature / EV / (M2 * U_EV))
thermal_spread = 2 * thermal_speed / beta
displacement = 15.0   # eV, rough typical value for Si
bond = 0.235          # nm, rough Si-Si distance
neighbour = float(zbl(bond))

# ---------- output ----------
print(f"ion: Z = {Z1}, mass = {M1:.0f} u; target: Z = {Z2}, mass = {M2:.0f} u")
print(f"centre-of-mass angle = {np.degrees(THETA):.1f} deg")
print(f"ZBL screening length = {A_SCREEN:.5f} nm")
print(f"radius where ZBL exponent is 2 = {r_touch:.5f} nm")
print(f"ZBL potential at that radius = {v_touch:.1f} eV")
print(f"C for s = 2: {C2:.4f} eV nm^2")
print(f"F_2 at this angle = {F2:.5f} per sr")
for i in range(3):
    print(f"E = {LAB[i]/1e3:.0f} keV: Ec = {ECM[i]/1e3:.3f} keV")
    print(f"  collision length a = {a_len[i]:.5f} nm")
    print(f"  impact parameter b = {b_num[i]:.5f} nm")
    print(f"  closest approach = {r_min[i]:.5f} nm")
    print(f"  cross section, s = 2: {sigma[i]:.4e} nm^2/sr")
    print(f"  same in cm^2/sr: {sigma[i]*1e-14:.4e}")
    print(f"  cross section, ZBL: {sigma_zbl[i]:.4e} nm^2/sr")
    print(f"  ratio ZBL / power law = {sigma_zbl[i]/sigma[i]:.3f}")
print(f"ratio of s = 2 cross sections, 50 to 25 keV = {sigma[1]/sigma[0]:.5f}")
print(f"ratio of s = 2 cross sections, 100 to 25 keV = {sigma[2]/sigma[0]:.5f}")
for s, slope in exponents.items():
    print(f"s = {s:.1f}: numerical energy exponent at 60 deg = {slope:.5f}")
print(f"ZBL energy exponent, 25 to 50 keV = {slope_zbl[0]:.3f}")
print(f"ZBL energy exponent, 50 to 100 keV = {slope_zbl[1]:.3f}")
print("neglected effects at E = 50 keV:")
print(f"recoil energy = {recoil/1e3:.3f} keV")
print(f"electronic loss in the collision = {electronic:.0f} eV")
print(f"electronic loss / Ec = {electronic/ECM[1]:.4f}")
print(f"reduced de Broglie wavelength = {wavelength:.2e} nm")
print(f"wavelength / (b theta) = {wave_ratio:.1e}")
print(f"(ion speed / light speed)^2 = {beta**2:.1e}")
print(f"classical thermal spread of Ec at {temperature:.0f} K, relative = "
      f"{thermal_spread:.1e}")
print(f"rough displacement energy = {displacement:.0f} eV")
print(f"displacement energy / recoil energy = {displacement/recoil:.1e}")
print(f"ZBL potential at rough bond length {bond:.3f} nm = {neighbour:.2f} eV")
print(f"that potential / Ec = {neighbour/ECM[1]:.1e}")
print("finished without a failed check")
```

It prints:

```
ion: Z = 33, mass = 75 u; target: Z = 14, mass = 28 u
centre-of-mass angle = 60.0 deg
ZBL screening length = 0.01151 nm
radius where ZBL exponent is 2 = 0.01881 nm
ZBL potential at that radius = 9746.7 eV
C for s = 2: 3.4496 eV nm^2
F_2 at this angle = 0.79391 per sr
E = 25 keV: Ec = 6.796 keV
  collision length a = 0.02253 nm
  impact parameter b = 0.02015 nm
  closest approach = 0.03023 nm
  cross section, s = 2: 4.0297e-04 nm^2/sr
  same in cm^2/sr: 4.0297e-18
  cross section, ZBL: 4.0642e-04 nm^2/sr
  ratio ZBL / power law = 1.009
E = 50 keV: Ec = 13.592 keV
  collision length a = 0.01593 nm
  impact parameter b = 0.01425 nm
  closest approach = 0.02137 nm
  cross section, s = 2: 2.0149e-04 nm^2/sr
  same in cm^2/sr: 2.0149e-18
  cross section, ZBL: 2.1766e-04 nm^2/sr
  ratio ZBL / power law = 1.080
E = 100 keV: Ec = 27.184 keV
  collision length a = 0.01126 nm
  impact parameter b = 0.01008 nm
  closest approach = 0.01511 nm
  cross section, s = 2: 1.0074e-04 nm^2/sr
  same in cm^2/sr: 1.0074e-18
  cross section, ZBL: 1.0571e-04 nm^2/sr
  ratio ZBL / power law = 1.049
ratio of s = 2 cross sections, 50 to 25 keV = 0.50000
ratio of s = 2 cross sections, 100 to 25 keV = 0.25000
s = 0.5: numerical energy exponent at 60 deg = -4.00000
s = 1.0: numerical energy exponent at 60 deg = -2.00000
s = 2.0: numerical energy exponent at 60 deg = -1.00000
s = 3.0: numerical energy exponent at 60 deg = -0.66667
ZBL energy exponent, 25 to 50 keV = -0.901
ZBL energy exponent, 50 to 100 keV = -1.042
neglected effects at E = 50 keV:
recoil energy = 9.897 keV
electronic loss in the collision = 249 eV
electronic loss / Ec = 0.0183
reduced de Broglie wavelength = 8.68e-06 nm
wavelength / (b theta) = 5.8e-04
(ion speed / light speed)^2 = 1.4e-06
classical thermal spread of Ec at 300 K, relative = 1.7e-03
rough displacement energy = 15 eV
displacement energy / recoil energy = 1.5e-03
ZBL potential at rough bond length 0.235 nm = 1.51 eV
that potential / Ec = 1.1e-04
finished without a failed check
```
